\section*{Damping of Second Sound in a Gray Phonon Gas}

\section*{Setting}

In a crystal where phonons exchange momentum among themselves faster than they lose it, a temperature disturbance can travel as a wave, called second sound. This problem finds how fast the wave decays, and how long its wavelength can be before diffusion replaces it.

The crystal is isotropic and three-dimensional, and all phonons have the linear dispersion $\Omega=v|\mathbf k|$ with one speed $v$. Normal scattering, with time $\tau_N$, conserves energy and quasi-momentum. Resistive scattering, with time $\tau_R$, conserves energy alone. The phonons are gray: neither time depends on frequency. Each process is modelled as relaxation towards its own local equilibrium.

Disturbances of the uniform state at temperature $T_0$ are small, depend on position $z$, and vary as $e^{iqz+st}$ with real $q$. An oscillating mode has $s=-\gamma\pm i\omega$, so $\gamma$ is the decay rate of the amplitude; a wave energy quadratic in the amplitude decays at $2\gamma$. We write
\[
\kappa=qv,\qquad \Gamma=\frac1{\tau_R},\qquad \varepsilon=qv\tau_N .
\]

\section*{(a) The kinetic equation}

\emph{Linearize the equilibrium to which normal scattering leads, and write the kinetic equation for the directional deviation.}

\textbf{Solution.} Normal scattering leads to a Planck distribution with temperature $T_0(1+\theta)$ and drift velocity $u$ along $z$. Let $\mu$ be the cosine of the angle between $\mathbf k$ and $z$, let $\xi=\hbar\Omega/k_BT_0$ and $n(\xi)=1/(e^\xi-1)$. Since $\mathbf k\cdot\mathbf u=\Omega\mu u/v$, the argument of the distribution is
\[
\frac{\hbar(\Omega-\mathbf k\cdot\mathbf u)}{k_BT_0(1+\theta)}
\simeq \xi\left(1-\theta-\frac{\mu u}{v}\right),
\]
and the change of occupation is
\[
\delta n=-\xi n'(\xi)\left(\theta+\frac{\mu u}{v}\right).
\]
Heating and drift have the same spectral shape. Because $v$, $\tau_N$ and $\tau_R$ do not depend on $\xi$, a deviation $-\xi n'(\xi)\,\Phi(\mu)$ keeps this shape, and $\Phi$ suffices.

Let $\langle f\rangle=\frac12\int_{-1}^1 f\,d\mu$. Energy conservation requires $\langle\Phi-\theta-\mu u/v\rangle=0$. Phonon momentum along $z$ is energy times $\mu/v$, so momentum conservation requires $\langle\mu(\Phi-\theta-\mu u/v)\rangle=0$. With $\langle\mu\rangle=0$ and $\langle\mu^2\rangle=1/3$,
\[
\theta=\langle\Phi\rangle,\qquad \frac uv=3\langle\mu\Phi\rangle .
\]
Resistive scattering leads to an isotropic state of the same energy, hence to the same $\theta$. The kinetic equation is
\begin{equation}
(s+i\kappa\mu)\Phi=-\frac{\Phi-\theta-\mu u/v}{\tau_N}-\frac{\Phi-\theta}{\tau_R}.
\label{kin}
\end{equation}

\section*{(b) The dispersion relation}

\emph{Take Legendre moments and eliminate all but the energy and the flux.}

\textbf{Solution.} Let $e_l=\langle P_l\Phi\rangle$. Then $e_0=\theta$ measures energy and $e_1=u/(3v)$ measures heat flux. We project \eqref{kin} on $P_l$ with
\[
\mu P_l=\frac{(l+1)P_{l+1}+lP_{l-1}}{2l+1}.
\]
Both collision terms vanish for $l=0$. For $l=1$ the normal term vanishes, because $\langle\mu\,\mu u/v\rangle=e_1$. For $l\ge2$ both processes damp the moment. With $a=s+1/\tau_N+\Gamma$,
\begin{align}
s\,e_0+i\kappa e_1&=0,\label{m0}\\
(s+\Gamma)e_1+\tfrac{i\kappa}{3}(e_0+2e_2)&=0,\label{m1}\\
a\,e_2+\tfrac{i\kappa}{5}(2e_1+3e_3)&=0,\label{m2}\\
a\,e_3+\tfrac{i\kappa}{7}(3e_2+4e_4)&=0.\label{m3}
\end{align}
Each further moment is smaller by a factor of order $\varepsilon$. Dropping $e_4$ changes the coefficient of $e_2$ by a relative amount of order $\varepsilon^4$, beyond what is needed here. Then \eqref{m3} gives $e_3=-3i\kappa e_2/(7a)$, and \eqref{m2} becomes
\[
B\,e_2=-\frac{2i\kappa}{5}e_1,\qquad B=a+\frac{9\kappa^2}{35a}.
\]
In \eqref{m1} the two gradient terms are therefore
\[
\frac{i\kappa}{3}e_0=\frac{\kappa^2}{3s}e_1,\qquad
\frac{2i\kappa}{3}e_2=\frac{4\kappa^2}{15B}e_1 ,
\]
the first from \eqref{m0}. Multiplying by $s/e_1$,
\begin{equation}
s(s+\Gamma)+\frac{\kappa^2}{3}+\frac{4\kappa^2}{15}\,\frac sB=0 .
\label{disp}
\end{equation}

\section*{(c) The damping}

\emph{Find $\gamma$ and $\omega$ to leading order when normal scattering is the fastest process.}

\textbf{Solution.} If $\varepsilon\ll1$ and $\tau_N\ll\tau_R$, then $B\simeq1/\tau_N$ and \eqref{disp} is the equation of a damped oscillator,
\begin{equation}
s^2+s\left(\Gamma+\frac{4\kappa^2\tau_N}{15}\right)+\frac{\kappa^2}{3}=0 .
\label{osc}
\end{equation}
The sum of the roots is $-2\gamma$ and their product is $\gamma^2+\omega^2$. Hence
\begin{equation}
\gamma=\frac1{2\tau_R}+\frac{2}{15}v^2\tau_Nq^2,\qquad
\omega^2=\frac{v^2q^2}{3}-\gamma^2,
\label{law}
\end{equation}
provided that $\omega^2>0$. The undamped speed is $v/\sqrt3$.

The first part of $\gamma$ is the loss of momentum to the crystal. It is half of $1/\tau_R$ because friction acts on the flux and not on the energy, and the oscillation shares its amplitude between the two. The second part is viscous: a flux that varies in space drives the anisotropy $e_2$, which normal scattering removes in the time $\tau_N$. More frequent normal scattering therefore lowers the damping.

\section*{(d) The range of wavelengths}

\emph{What happens to \eqref{law} as $q\to0$ at fixed $\tau_R$, and where is the wave least damped?}

\textbf{Solution.} Near the long-wave edge the viscous term is small, and \eqref{osc} has the roots
\[
s=-\frac\Gamma2\pm\sqrt{\frac{\Gamma^2}{4}-\frac{\kappa^2}{3}} .
\]
They are complex when
\begin{equation}
qv\tau_R>\frac{\sqrt3}{2}.
\label{thr}
\end{equation}
At this edge the viscous part of $\gamma$ is $\frac{2}{15}\cdot\frac34\,\tau_N/\tau_R^2$, which is $\tau_N/(5\tau_R)$ of the resistive part, so neglecting it is consistent. For longer waves there is no second sound. As $q\to0$ the fast root tends to $-\Gamma$, and expanding the square root gives the slow one,
\[
s\simeq-\frac{\kappa^2}{3\Gamma}=-Dq^2,\qquad D=\frac{v^2\tau_R}{3},
\]
which is heat diffusion. ``Long-wave'' second sound is thus long compared with $v\tau_N$, but must still satisfy \eqref{thr}.

The damping relative to the undamped frequency is
\[
\frac{\gamma}{\kappa/\sqrt3}=\sqrt3\left(\frac{1}{2\kappa\tau_R}+\frac{2\kappa\tau_N}{15}\right).
\]
The product of the two terms does not depend on $\kappa$, so their sum is least when they are equal:
\begin{equation}
\kappa^2=\frac{15}{4\tau_N\tau_R},\qquad
\left.\frac{\gamma}{\kappa/\sqrt3}\right|_{\min}=2\sqrt{\frac{\tau_N}{5\tau_R}} .
\label{best}
\end{equation}
There $\varepsilon=\sqrt{15\tau_N/(4\tau_R)}$, so the optimum lies within the range of the theory if $\tau_N\ll\tau_R$.

\section*{(e) The next correction}

\emph{The anisotropy relaxes at the combined rate $1/\tau_N+1/\tau_R$. Should the combined time replace $\tau_N$ in \eqref{law}? Find the first correction to the viscous part.}

\textbf{Solution.} We remove the resistive damping by setting $s=p-G$ with $G=\Gamma/2$. Then $s(s+\Gamma)=p^2-G^2$ and $a=1/\tau_N+p+G$. To second order in the small quantities $\tau_Np$, $\tau_NG$ and $\varepsilon$,
\[
\frac1B\simeq\tau_N\left[1-\tau_N(p+G)+\tau_N^2(p+G)^2-\frac{9\varepsilon^2}{35}\right].
\]
Multiplying by $s=p-G$,
\[
\frac sB\simeq\tau_N\left[(p-G)-\tau_N(p^2-G^2)+\tau_N^2(p^2-G^2)(p+G)-\frac{9\varepsilon^2}{35}(p-G)\right].
\]
Damping comes from terms odd in $p$. The first-order correction $-\tau_N(p^2-G^2)$ has none. It is the sum of $-\tau_N\Gamma s$, from the combined rate, and $-\tau_Ns^2$, from the delay with which $e_2$ follows the flux; their parts linear in $p$ are $-2G\tau_Np$ and $+2G\tau_Np$. The two effects cancel in the damping at this order, so $\tau_N$ itself belongs in \eqref{law}.

In the third term we use the leading relation $p^2-G^2\simeq-\kappa^2/3$. The error of this replacement is even in $p$ and affects the damping at higher order. Equation \eqref{disp} becomes
\begin{align*}
&(p^2-G^2)\left(1-\frac{4\varepsilon^2}{15}\right)+\frac{\kappa^2}{3}\\
&\quad+\frac{4\kappa^2\tau_N}{15}\left[p\left(1-\frac{\varepsilon^2}{3}-\frac{9\varepsilon^2}{35}\right)-G\left(1+\frac{\varepsilon^2}{3}-\frac{9\varepsilon^2}{35}\right)\right]=0 .
\end{align*}
Dividing by the first bracket, the coefficient of $p$ is twice the viscous damping. Since $\frac13+\frac9{35}-\frac4{15}=\frac{35+27-28}{105}$,
\begin{equation}
\gamma=\frac1{2\tau_R}+\frac{2}{15}v^2\tau_Nq^2\left(1-\frac{34}{105}\varepsilon^2\right).
\label{corr}
\end{equation}
The same division raises $\kappa^2/3$ by the factor $1+4\varepsilon^2/15$, so
\begin{equation}
\omega^2\simeq\frac{\kappa^2}{3}\left(1+\frac{4\varepsilon^2}{15}\right)-\gamma^2 .
\label{om}
\end{equation}

This was tested by diagonalizing \eqref{kin} on a set of discrete directions, without the moment equations. At $\varepsilon=0.10$ and $\tau_N/\tau_R=0.05$ the viscous part of the damping is $0.9969$ of its value in \eqref{law}; equation \eqref{corr} predicts $0.9968$. Measured against the law with the combined time, the ratio is $1.0468$.

\section*{(f) Beyond one time and one speed}

\emph{Which averages replace $\tau_N$ and $1/\tau_R$ if they depend on frequency? What is the undamped speed if the branches have different speeds?}

\textbf{Solution.} Take one speed first. To leading order, strong normal scattering imposes the same $\theta$ and $u$ on phonons of all frequencies. The anisotropy at each frequency is then $e_2(\xi)=-\frac{2i\kappa}{5}\tau_N(\xi)e_1$. Momentum balance sums over frequency with the weight of the heat capacity, so the viscous part contains the mean time $\overline{\tau_N}$. The friction term sums to $\overline{1/\tau_R}\,e_1$, so the resistive part contains the mean rate. This holds if $qv\tau_N(\xi)\ll1$ both for the phonons that carry the heat capacity and for those that contribute appreciably to $\overline{\tau_N}$. The second group can lie at much lower frequencies. The mean rate also requires $\tau_N(\xi)\ll\tau_R(\xi)$ for the phonons that contribute appreciably to $\overline{1/\tau_R}$. Where resistive scattering is the faster process, it holds the flux of those phonons below the common drift, and the mean rate overestimates the friction.

For branches $j$ with speeds $v_j$, the equilibrium deviation is $\theta+\mu u/v_j$ and the heat capacities are $C_j\propto v_j^{-3}$. Without damping, the balances of energy and momentum are
\[
s\theta+\frac{iq}{3}u=0,\qquad
s\,u\sum_j\frac{C_j}{v_j^2}+iq\,\theta\sum_jC_j=0 .
\]
Eliminating $\theta$ gives $s^2=-c^2q^2$ with
\begin{equation}
c^2=\frac{\sum_jv_j^{-3}}{3\sum_jv_j^{-5}} .
\label{branch}
\end{equation}

\section*{(g) A temperature grating in clean aluminium nitride}

\emph{A temperature grating of period $250\ \mu$m is released without heat flux in a hypothetical, very clean AlN crystal at 40 K. Take $v=6.4$ km/s, $\tau_N=2$ ns and $\tau_R=40$ ns. Find its decay, and estimate what the model neglects.}

\textbf{Solution.} The wavenumber is $q=2\pi/250\ \mu\mathrm m=0.02513\ \mu\mathrm m^{-1}$. With $v=6.4\ \mu$m/ns, $\varepsilon=0.02513\times6.4\times2=0.322$ and $qv\tau_R=6.43$, well above the threshold $0.866$. The two parts of the damping are
\[
\frac1{2\times40\ \mathrm{ns}}=12.5\ \mu\mathrm s^{-1},\qquad
\frac{2\varepsilon^2}{15\tau_N}=\frac{2\times0.1035}{15\times2\ \mathrm{ns}}=6.9\ \mu\mathrm s^{-1},
\]
so $\gamma=19.4\ \mu\mathrm s^{-1}$, an amplitude decay time of 51.5 ns. Correction \eqref{corr} gives $19.17\ \mu\mathrm s^{-1}$, and the gray kinetic equation $19.20\ \mu\mathrm s^{-1}$; the leading law is 1.1\% above the latter.

From \eqref{law}, $\omega=90.8\ \mu\mathrm s^{-1}$, or 14.5 MHz. The kinetic value is $92.0\ \mu\mathrm s^{-1}$, and \eqref{om}, with $\gamma$ from \eqref{corr}, gives $92.2\ \mu\mathrm s^{-1}$, slightly above it. With no initial flux, \eqref{osc} gives the grating amplitude
\[
\frac{\theta(t)}{\theta(0)}=e^{-\gamma t}\left(\cos\omega t+\frac\gamma\omega\sin\omega t\right).
\]
After one oscillation, 69 ns, a fraction $e^{-2\pi\gamma/\omega}=0.26$ remains. The sign reversal of the grating distinguishes this wave from diffusion, but not by itself from ballistic flight. Without any scattering, the phonons of this model give $\theta(t)/\theta(0)=\langle e^{-i\kappa\mu t}\rangle=\sin(\kappa t)/(\kappa t)$, which also changes sign. The first reversal does not tell the two apart here, since it comes near 20 ns in both cases. The second does: it comes near 54 ns for second sound and 39 ns for ballistic flight, because the frequency is near $\kappa/\sqrt3$ for the former and $\kappa$ for the latter. The leading-order estimate \eqref{best} puts the least relative damping, about $0.20$, near a period of $186\ \mu$m; there $\varepsilon=0.43$, so the position of the minimum is only approximate (the kinetic equation gives $0.194$ near $170\ \mu$m). Condition \eqref{thr} puts the longest propagating period at 1.86 mm; the kinetic equation gives 1.84 mm.

The speed stands for rough AlN values of 6.2 km/s for two transverse branches and 11 km/s for the longitudinal one. The scattering times are chosen, and no observation of second sound in AlN is implied. The assumed purity is far from typical. The heat capacity of the three Debye branches is $C=0.024$ J/(cm$^3$ K), and $CD=Cv^2\tau_R/3$ is a conductivity of 130 W/(cm K), far above that of ordinary AlN crystals, in which impurities scatter phonons. If the conductivity were ten times smaller at the same $C$, $v$ and $\tau_N$, then $\tau_R=4$ ns and $qv\tau_R=0.64$: this grating would decay without oscillating. Here $\tau_N/\tau_R=0.5$ is not small, and the kinetic equation moves the threshold from $0.87$ to $0.95$, which leaves the conclusion unchanged.

The other neglected effects have these sizes.
\begin{itemize}
\item \emph{Branch speeds.} Equation \eqref{branch} gives $c=3.68$ km/s, against $v/\sqrt3=3.70$ km/s. With the same two times for all branches, the kinetic equation gives $\gamma=20.0\ \mu\mathrm s^{-1}$, 4\% above the gray kinetic value.
\item \emph{Spectral times.} If $\tau_N\propto\Omega^{-2}$, the mean time is $3.57$ times the inverse of the mean rate. Were 2 ns the latter, $\overline{\tau_N}$ would be 7.1 ns and $qv\overline{\tau_N}$ about 1.1, outside the range of \eqref{law}. Reading the 2 ns as the mean time is better, but not sufficient: much of this mean comes from phonons of low frequency, for which $qv\tau_N(\xi)$ is not small, and \eqref{law} then overestimates the viscous part. With a mean time of 2 ns the kinetic equation gives a viscous part $0.64$ of that in \eqref{law} and $\gamma=16.9\ \mu\mathrm s^{-1}$. A resistive rate $\propto\Omega^4$ with mean $25\ \mu\mathrm s^{-1}$ and a gray $\tau_N$ gives $\gamma=17.1\ \mu\mathrm s^{-1}$. The gray value of $\gamma$ is therefore only a rough guide for such spectra.
\item \emph{Lattice dispersion.} Take a sine-shaped band that ends at the Debye wavenumber for 48 formula units per nm$^3$. The linear law assigns to the mean thermal frequency, $\xi=4.79$, a wavenumber $\xi k_BT_0/(\hbar v)$ equal to 0.28 of this edge, and at that wavenumber the group speed is 9\% below $v$. The viscous damping contains the square of the group speed, which at that wavenumber is about 18\% lower. For phonons of one frequency the undamped wave speed is the group speed divided by $\sqrt3$, so the oscillation is slower too, by about 9\%. These are not spectral averages, and phonons of higher frequency slow down more. With group speed $v_g$, the balances of energy and momentum give the undamped speed $c=\overline{v_gk/\Omega}\,\big/\sqrt{3\,\overline{(k/\Omega)^2}}$, where the bar is a mean weighted by the heat capacity. For this band $c$ is about 22\% below $v/\sqrt3$, so lattice dispersion is not a small correction here. The figure depends on where the model band is cut off: it is 35\% for an edge set by the 24 primitive cells per nm$^3$ and 11\% for one set by the 96 atoms, so it gives a size and is not a property of AlN. With the edge at 48 per nm$^3$ the heat capacity is also 35\% above that of the linear law. Unequal group speeds add some damping of their own, but less than the slower speeds remove: with the same two times the kinetic equation for this band gives $\gamma=17.8\ \mu\mathrm s^{-1}$ and $\omega=71\ \mu\mathrm s^{-1}$.
\item \emph{Walls.} In a crystal 5 mm wide the ballistic wall rate $v/\text{width}$ is $1.3\ \mu\mathrm s^{-1}$, 5\% of $1/\tau_R$. It indicates a size and is not a computed wall damping.
\item \emph{Finite amplitude.} For 0.1 K at 40 K, the quadratic change of a $T^4$ energy is 0.4\% of the linear one.
\end{itemize}
The numerical output lists the main values with their inputs.

\section*{Table of computed values}
\begin{verbatim}
test: damping correction coefficient = 0.3231 (34/105 = 0.3238)
test: frequency correction coefficient = 0.1065 (8/75 = 0.1067)
test: epsilon = 0.10, tauN/tauR = 0.05
test: viscous part / law with tauN = 0.9969
test: viscous part / law with combined time = 1.0468
test: largest grating error / initial amplitude = 0.0026
temperature = 40 K
gray phonon speed = 6.4 km/s
transverse, longitudinal speeds = 6.2, 11.0 km/s
tauN = 2 ns
tauR = 40 ns
grating period = 250 um
wavenumber q = 0.02513 1/um
normal mean free path = 12.8 um
resistive mean free path = 256 um
epsilon = q v tauN = 0.3217
q v tauR = 6.434 (threshold 0.866)
resistive damping part = 12.50 1/us
viscous damping part = 6.90 1/us
total amplitude damping, law = 19.40 1/us
damping with epsilon^2 correction = 19.17 1/us
damping, gray kinetic equation = 19.20 1/us
law / kinetic damping - 1 = 1.06 %
amplitude decay time = 51.5 ns
undamped second-sound speed = 3.695 km/s
angular frequency, law = 90.82 1/us
angular frequency, kinetic = 92.04 1/us
frequency, law = 14.45 MHz
oscillation period, law = 69.2 ns
amplitude left after one oscillation = 0.261
decay length, undamped speed / damping = 190 um
longest propagating period, estimate = 1857 um
period of least relative damping = 186 um
least damping / ideal angular frequency = 0.200
neglected: branch-model undamped speed = 3.684 km/s
neglected: branch-model damping = 19.96 1/us
neglected: branch-model angular frequency = 91.81 1/us
neglected: mean time * mean rate, tauN ~ frequency^-2 = 3.57
neglected: mean thermal x = 4.79
rough AlN formula-unit density = 48 1/nm^3
neglected: thermal / Debye wavenumber = 0.277
neglected: group-speed loss, sine band = 9.3 %
crystal width = 5 mm
neglected: ballistic wall rate v/width = 1.28 1/us
resistive rate 1/tauR = 25.0 1/us
temperature amplitude = 0.1 K
neglected: quadratic / linear energy change = 0.38 %
heat capacity = 0.0239 J/(cm^3 K)
implied conductivity = 130 W/(cm K)
\end{verbatim}
